# Inverse-square profile of doubly charged vacancies balanced by electrode charge: verification in Python

```python
"""
Result under test: mobile vacancies of charge z*e (z = 2) in x > 0, balanced
only by electrode charge -sigma at x = 0, with zero field far away, have
    n(x) = 2 eps kT / (q^2 (x+b)^2),   b = 2 eps kT / (q sigma),   q = z e.
Units inside the program: nm, V, elementary charge e, so energies are in eV.
  eps: permittivity, e/(V nm)     VT: kT/e, V      n: density, nm^-3
  F: magnitude of the field, which points towards the electrode, V/nm
  sigma: magnitude of electrode charge, e/nm^2
The numerical profiles without acceptors use only zero flux, d(ln n)/dx = -z F/VT, and Gauss's
law, dF/dx = -z n/eps.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# Rough values for oxygen vacancies at a Pt/SrTiO3 contact
z = 2
T = 600.0                 # K
eps_r = 150.0
sigma_uC = 3.0            # uC/cm2
L = 200.0                 # film thickness, nm
barrier = 1.2             # electron barrier at the contact, eV
mass_dos = 5.0            # density-of-states mass / electron mass
acceptors_cm3 = 1e17      # fixed singly charged acceptors, cm^-3
lattice = 0.39            # cubic lattice constant, nm
beta = 8e9                # nonlinear term beta*P^3 of the field, V m^5/C^3
breakdown = 1.0           # MV/cm
diffusivity = 1e-8        # vacancy diffusivity, cm2/s

eps = eps_r * c.epsilon_0 / c.e * 1e-9
VT = c.k * T / c.e
sigma = sigma_uC * 1e-2 / c.e * 1e-18
A = 2 * eps * VT / z**2   # coefficient of the inverse square, nm^-1
b = 2 * eps * VT / (z * sigma)
n_contact = A / b**2
F_contact = sigma / eps
TO_CM3 = 1e21


def law(x):
    return A / (x + b)**2


def integrate_from_far_plane(n_far, charge):
    """Start at a zero-field plane; stop where the electrode field is reached."""
    def rhs(s, y):
        return [z * y[1] / VT, z * np.exp(y[0]) / eps]

    def electrode(s, y):
        return y[1] - charge / eps
    electrode.terminal = True
    s_max = 10 * np.sqrt(eps * VT / n_far)
    r = solve_ivp(rhs, (0, s_max), [np.log(n_far), 0.0], method="DOP853",
                  rtol=1e-11, atol=1e-16, events=electrode, dense_output=True)
    assert r.status == 1
    length = r.t[-1]

    def density(x):
        return np.exp(r.sol(length - x)[0])

    def field(x):
        return r.sol(length - x)[1]
    return length, density, field


# Very thick film: numerical profile against the law
far_length, n_num, F_num = integrate_from_far_plane(1e-9, sigma)
xs = np.array([0.0, 1.0, 5.0, 10.0, 20.0, 50.0, 100.0, 200.0])
assert np.max(np.abs(n_num(xs) / law(xs) - 1)) < 2e-4
assert np.max(np.abs(F_num(xs) * z * (xs + b) / (2 * VT) - 1)) < 2e-4

# Logarithmic potential, and half of the charge within b
phi20 = quad(F_num, 0, 20, epsabs=1e-11, epsrel=1e-9)[0]
assert abs(phi20 / (2 * VT / z * np.log(1 + 20 / b)) - 1) < 2e-4
half = z * quad(n_num, 0, b, epsabs=1e-11, epsrel=1e-9)[0] / sigma
assert abs(half - 0.5) < 2e-4

# In these equations the tail forgets the electrode charge. The tenfold charge
# only tests this: its contact field would exceed the breakdown field.
_, n_strong, _ = integrate_from_far_plane(1e-9, 10 * sigma)
tail1 = n_num(200.0) * 200.0**2 / A
tail10 = n_strong(200.0) * 200.0**2 / A
assert abs(tail1 - 1) < 2 * b / 200 + 2e-4
assert abs(tail10 - 1) < 0.2 * b / 200 + 2e-4


# Wrong contact densities violate the condition of zero far field
def integrate_outward(factor):
    def rhs(x, y):
        return [-z * y[1] / VT, -z * np.exp(y[0]) / eps]

    def zero_field(x, y):
        return y[1]
    zero_field.terminal = True
    return solve_ivp(rhs, (0, 200 * b),
                     [np.log(factor * n_contact), F_contact], method="DOP853",
                     rtol=1e-10, atol=1e-14, events=zero_field)


too_many = integrate_outward(1.1)
too_few = integrate_outward(0.9)
assert too_many.status == 1
assert too_few.status == 0
zero_distance = too_many.t[-1]
left_field = too_few.y[1, -1] / F_contact
assert abs(left_field - np.sqrt(1 - 0.9)) < 1e-6

# Film of finite thickness with zero field at its far face
K = brentq(lambda k: k * np.sin(k * L) - np.cos(k * L) / b,
           1e-9, np.pi / (2 * L))
n_face = A * K**2
L_num, n_film, F_film = integrate_from_far_plane(n_face, sigma)
assert abs(L_num / L - 1) < 1e-6
xf = np.array([0.0, 5.0, 20.0, 50.0, 100.0, 190.0])
assert np.allclose(n_film(xf), n_face / np.cos(K * (L - xf))**2, rtol=1e-6)
first_integral = VT * n_film(xf) - eps * F_film(xf)**2 / 2
assert np.allclose(first_integral, VT * n_face, rtol=1e-4)

# Fixed acceptors: far from the contact z*n_bulk equals their density
N_A = acceptors_cm3 / TO_CM3
n_bulk = N_A / z


def field_with_acceptors(u):      # u = ln(n/n_bulk)
    return np.sqrt(2 * VT * n_bulk / eps * max(np.expm1(u) - u, 0.0))


u0 = brentq(lambda u: field_with_acceptors(u) - F_contact, 1e-6, 30)
bg = solve_ivp(lambda x, y: [-z * field_with_acceptors(y[0]) / VT,
                             z * n_bulk * np.expm1(y[0])],
               (0, 400), [u0, 0.0], method="DOP853", rtol=1e-9, atol=1e-12,
               dense_output=True)
assert abs(bg.y[1, -1] / sigma - 1) < 1e-3     # screening charge is complete


def acceptor_ratio(x):
    return n_bulk * np.exp(bg.sol(x)[0]) / law(x)


# Electrons in equilibrium with the electrode
Nc = 2 * (2 * np.pi * mass_dos * c.m_e * c.k * T / c.h**2)**1.5 * 1e-27
ne_contact = Nc * np.exp(-barrier / VT)
ne20 = Nc * np.exp(-(barrier - phi20) / VT)
assert abs(ne20 / (ne_contact * (1 + 20 / b)) - 1) < 1e-3
electron_share = ne_contact * (1 + L / b) / (z * law(L))

# Sizes of some other neglected effects
l_ion = z**2 / (4 * np.pi * eps * VT)   # pair energy equals kT here, nm
site_share = n_contact / (3 / lattice**3)
P = sigma_uC * 1e-2                     # polarization scale, C/m^2
nonlinear = 3 * beta * P**2 * eps_r * c.epsilon_0

print(f"T = {T:.0f} K, kT = {VT:.5f} eV")
print(f"relative permittivity (rough) = {eps_r:.0f}")
print(f"electrode charge = {sigma_uC:.2f} uC/cm2 = {sigma:.4f} e/nm2")
print(f"vacancies per area = {sigma / z:.4f} nm^-2")
print(f"film thickness = {L:.0f} nm")
print(f"coefficient eps kT/(2e^2) = {A:.4f} nm^-1 = {A*1e7:.3e} cm^-1")
print(f"offset length b = {b:.3f} nm")
print(f"contact density = {n_contact*TO_CM3:.3e} cm^-3")
print(f"contact field = {F_contact*10:.4f} MV/cm")
print("x (nm): n numerical, n law, n pure 1/x^2 (cm^-3), potential (V)")
for x in (5.0, 10.0, 20.0, 50.0, 100.0):
    print(f"{x:5.0f}: {n_num(x)*TO_CM3:.4e} {law(x)*TO_CM3:.4e} "
          f"{A/x**2*TO_CM3:.4e} {2*VT/z*np.log(1+x/b):.4f}")
worst = np.max(np.abs(n_num(xs) / law(xs) - 1))
print(f"largest relative deviation numerical/law = {worst:.1e}")
print(f"thick test film length = {far_length:.0f} nm")
print(f"charge fraction within b (numerical) = {half:.5f}")
print(f"n x^2/coefficient at 200 nm, charge x1 = {tail1:.4f}")
print(f"n x^2/coefficient at 200 nm, charge x10 = {tail10:.4f}")
print(f"contact density x1.1: field zero at {zero_distance:.2f} nm")
print(f"contact density x0.9: far/contact field = {left_field:.4f}")
print(f"finite film: K = {K:.6f} nm^-1")
print(f"finite film: far-face density = {n_face*TO_CM3:.3e} cm^-3")
for x in (20.0, 50.0, 100.0):
    print(f"finite film/law at {x:.0f} nm = {n_film(x)/law(x):.4f}")
print(f"acceptors (rough) = {acceptors_cm3:.1e} cm^-3")
for x in (10.0, 20.0, 50.0, 100.0):
    print(f"with acceptors/law at {x:.0f} nm = {acceptor_ratio(x):.4f}")
print(f"2n by the law = acceptor density at x = {np.sqrt(z*A/N_A)-b:.1f} nm")
print(f"ion pair length q^2/(4 pi eps kT) = {l_ion:.3f} nm")
print(f"correlation parameter (pair length/b) = {l_ion/b:.3f}")
print(f"image energy at {lattice:.2f} nm = {l_ion/(4*lattice):.3f} kT")
print(f"image energy at b = {l_ion/(4*b):.3f} kT")
print(f"vacant share of oxygen sites at contact = {site_share:.2e}")
print(f"nonlinear coefficient (rough) = {beta:.1e} V m^5/C^3")
print(f"relative change of differential permittivity at contact = {nonlinear:.3f}")
print(f"barrier (rough) = {barrier:.2f} eV, DOS mass = {mass_dos:.1f} m_e")
print(f"electron density at contact = {ne_contact*TO_CM3:.2e} cm^-3")
print(f"electron/vacancy charge by the law for a half space at {L:.0f} nm = {electron_share:.2e}")
print(f"breakdown field (rough) = {breakdown:.1f} MV/cm")
print(f"contact/breakdown field = {F_contact*10/breakdown:.3f}")
print(f"vacancy diffusivity (rough) = {diffusivity:.1e} cm2/s")
print(f"diffusion time scale L^2/D = {(L*1e-7)**2/diffusivity:.3f} s")
print("verified")
```

Running it gives:

```
T = 600 K, kT = 0.05170 eV
relative permittivity (rough) = 150
electrode charge = 3.00 uC/cm2 = 0.1872 e/nm2
vacancies per area = 0.0936 nm^-2
film thickness = 200 nm
coefficient eps kT/(2e^2) = 0.2143 nm^-1 = 2.143e+06 cm^-1
offset length b = 2.289 nm
contact density = 4.090e+19 cm^-3
contact field = 0.2259 MV/cm
x (nm): n numerical, n law, n pure 1/x^2 (cm^-3), potential (V)
    5: 4.0336e+18 4.0336e+18 8.5720e+18 0.0599
   10: 1.4190e+18 1.4190e+18 2.1430e+18 0.0869
   20: 4.3136e+17 4.3136e+17 5.3575e+17 0.1177
   50: 7.8380e+16 7.8380e+16 8.5720e+16 0.1618
  100: 2.0482e+16 2.0482e+16 2.1430e+16 0.1965
largest relative deviation numerical/law = 6.4e-05
thick test film length = 22993 nm
charge fraction within b (numerical) = 0.50000
n x^2/coefficient at 200 nm, charge x1 = 0.9776
n x^2/coefficient at 200 nm, charge x10 = 0.9978
contact density x1.1: field zero at 9.15 nm
contact density x0.9: far/contact field = 0.3162
finite film: K = 0.007765 nm^-1
finite film: far-face density = 1.292e+16 cm^-3
finite film/law at 20 nm = 1.0101
finite film/law at 50 nm = 1.0568
finite film/law at 100 nm = 1.2397
acceptors (rough) = 1.0e+17 cm^-3
with acceptors/law at 10 nm = 1.0624
with acceptors/law at 20 nm = 1.1648
with acceptors/law at 50 nm = 1.6820
with acceptors/law at 100 nm = 3.2764
2n by the law = acceptor density at x = 63.2 nm
ion pair length q^2/(4 pi eps kT) = 0.743 nm
correlation parameter (pair length/b) = 0.324
image energy at 0.39 nm = 0.476 kT
image energy at b = 0.081 kT
vacant share of oxygen sites at contact = 8.09e-04
nonlinear coefficient (rough) = 8.0e+09 V m^5/C^3
relative change of differential permittivity at contact = 0.029
barrier (rough) = 1.20 eV, DOS mass = 5.0 m_e
electron density at contact = 6.61e+10 cm^-3
electron/vacancy charge by the law for a half space at 200 nm = 5.57e-04
breakdown field (rough) = 1.0 MV/cm
contact/breakdown field = 0.226
vacancy diffusivity (rough) = 1.0e-08 cm2/s
diffusion time scale L^2/D = 0.040 s
verified
```
